# Why a weakly coupled phonon can dominate tunnelling through an indirect barrier

**Question.** An electron in n-type GaAs faces an aluminium contact across a thin AlAs layer. It can cross elastically, through the high Γ valley of AlAs, or emit a phonon and cross in a lower X valley. The electron–phonon coupling is weak, and the elastic route needs no coupling at all. How can the phonon route still carry most of the current, and when does it fail to?

**Answer.**

## The mechanism: one payment against a payment per nanometre

Smooth interfaces conserve the in-plane wavevector. The electron starts near zero in-plane wavevector, while two of the AlAs X valleys, on a (001) interface, lie at an in-plane wavevector of length $Q=2\pi/a$. To use them the electron must receive $Q$ from something, here an emitted phonon. The metal is assumed to have empty states at both in-plane wavevectors.

Inside the barrier the electron's amplitude decays as $e^{-\kappa z}$. Define the evanescent action, in units of $\hbar$, as $S=\int\kappa\,dz$, so that probabilities carry $e^{-2S}$. Let $\kappa_d$ belong to the direct (Γ) valley and $\kappa_i$ to the satellite (X) valley, the latter taken after the phonon energy has been paid. If the phonon is emitted at depth $z$ in a flat barrier of thickness $d$, the exponent of the probability is

$$2\kappa_d z+2\kappa_i(d-z)=2\kappa_i d+2(\kappa_d-\kappa_i)z .$$

For $\kappa_d>\kappa_i$ this is smallest at $z=0$. The electron does best to emit at the entrance and make nearly the whole crossing in the cheaper valley. The weak coupling enters once, as a factor. The action saved is proportional to $d$, so the gain in probability grows exponentially with $d$ and eventually outweighs any fixed small factor.

The inequality is essential. Integrating over emission depth gives

$$\int_0^d e^{-2\kappa_d z-2\kappa_i(d-z)}dz=\frac{e^{-2\kappa_i d}-e^{-2\kappa_d d}}{2(\kappa_d-\kappa_i)} .$$

In a thick barrier with $\kappa_i<\kappa_d$ the first exponential survives. With $\kappa_i>\kappa_d$ the second survives: emission moves to the exit, both routes decay as $e^{-2\kappa_d d}$, and the phonon gains no exponential advantage.

## The two decay constants

The direct barrier $\Delta_d$ is a sizeable part of the AlAs direct gap $E_G$, so a parabolic band is not good enough. In a two-band model, with energy $E$ measured from the conduction edge,

$$E(E+E_G)=P^2k^2 .$$

Near the edge this is $E=P^2k^2/E_G$, so the edge mass $m_\Gamma$ fixes $P^2=\hbar^2E_G/2m_\Gamma$. Setting $E=-\Delta_d$ and $k=i\kappa_d$ gives

$$\kappa_d^2=\frac{2m_\Gamma\Delta_d}{\hbar^2}\left(1-\frac{\Delta_d}{E_G}\right)=\frac{2m_d\Delta_d}{\hbar^2},\qquad m_d=m_\Gamma\left(1-\frac{\Delta_d}{E_G}\right).$$

Eliminating the valence component leaves a one-band equation with $\hbar^2/2m=P^2/(E+E_G)$, which is this same $m_d$. It therefore also belongs in the flux-matching condition.

The satellite edge lies $\phi_i$ above the GaAs band edge, and the electron has energy $\varepsilon$ above that edge. After emission of $\hbar\omega$,

$$\Delta_i=\phi_i+\hbar\omega-\varepsilon,\qquad \kappa_i^2=2m_z\Delta_i/\hbar^2 ,$$

where $m_z$ is the X-valley mass along the current. The phonon energy raises the barrier, and this cost is included from here on.

## The direct transmission

Write $v=\hbar k/m$ for propagating waves and $u=\hbar\kappa/m$ for evanescent ones. Both $\psi$ and $\psi'/m$ are continuous. For a thick barrier, the wave $e^{ik_ez}+Re^{-ik_ez}$ joins $Be^{-\kappa_dz}$ at $z=0$:

$$1+R=B,\qquad iv_e(1-R)=-u_dB .$$

The second equation is $1-R=iu_dB/v_e$. Adding the first gives $2=B(1+iu_d/v_e)$, hence

$$|B|^2=\frac{4v_e^2}{v_e^2+u_d^2}.$$

At the exit, a decaying wave of amplitude $\alpha=Be^{-\kappa_dd}$ and a reflected one $\beta$ join an outgoing wave $C$:

$$\alpha+\beta=C,\qquad u_d(\beta-\alpha)=iv_cC .$$

Subtraction gives $2\alpha=C(1-iv_c/u_d)$, so $|C|^2=4u_d^2|\alpha|^2/(u_d^2+v_c^2)$. The transmission is the flux ratio $v_c|C|^2/v_e$:

$$T_d=\frac{16\,v_ev_cu_d^2}{(v_e^2+u_d^2)(v_c^2+u_d^2)}\,e^{-2\kappa_dd}.$$

## The phonon-assisted transmission

**Coupling.** Let the phonons be cold and dispersionless, with a deformation coupling $D$ (energy per length) that is constant over the wavevectors involved. In volume $V$ and mass density $\rho$, each mode has zero-point amplitude $\sqrt{\hbar/2\rho\omega V}$. The golden rule gives the emission rate

$$\Gamma=\frac{2\pi}{\hbar}\sum_{f,\mathbf q}\frac{\hbar D^2}{2\rho\omega V}\left|\int\varphi_f^*e^{-i\mathbf q\cdot\mathbf r}\psi\,d^3r\right|^2\delta(E-\hbar\omega-E_f).$$

Since $V^{-1}\sum_{\mathbf q}e^{i\mathbf q\cdot(\mathbf r'-\mathbf r)}=\delta(\mathbf r-\mathbf r')$ for smooth envelopes, the sum over $\mathbf q$ turns the squared integral into a local one:

$$\Gamma=\frac{2\pi K}{\hbar}\sum_f\int|\varphi_f|^2|\psi|^2d^3r\;\delta(E-\hbar\omega-E_f),\qquad K=\frac{\hbar D^2}{2\rho\omega}.$$

Emission events at different places add as probabilities. The unit of $K$ is energy squared times volume.

**Final states.** At this energy the satellite valley propagates only on the metal side. Its states are waves incident from the metal, with density $1/(2\pi\hbar v_c')$ per unit energy, where $v_c'$ is the metal speed at in-plane wavevector $Q$. Matching at $z=d$ to $Ae^{\kappa_i(z-d)}$ repeats the entrance calculation and gives $|A|^2=4v_c'^2/(v_c'^2+u_i^2)$.

Emission is concentrated near $z=0$, so the satellite wave is needed accurately there. The emitter's own X valley lies higher, with decay constant $\kappa_l$, and partly reflects the evanescent wave:

$$\varphi=Ae^{-\kappa_id}\begin{cases}e^{\kappa_iz}+re^{-\kappa_iz},&z>0\\(1+r)e^{\kappa_lz},&z<0.\end{cases}$$

With equal masses on the two sides, continuity of slope requires $\kappa_i(1-r)=\kappa_l(1+r)$, so $r=(\kappa_i-\kappa_l)/(\kappa_i+\kappa_l)$.

**Emission length.** Define $\ell$ by $\int|\psi|^2|\varphi|^2dz=|A|^2|B|^2e^{-2\kappa_id}\,\ell$. The barrier contributes

$$\ell_b=\int_0^\infty e^{-2\kappa_dz}(e^{\kappa_iz}+re^{-\kappa_iz})^2dz=\frac1{2(\kappa_d-\kappa_i)}+\frac r{\kappa_d}+\frac{r^2}{2(\kappa_d+\kappa_i)} .$$

Extending the limit to infinity drops terms smaller by $e^{-2(\kappa_d-\kappa_i)d}$.

The electron can also emit just before the barrier, into the evanescent X state of GaAs; the same $K$ is assumed there. With $x=-z$ and $b=u_d/v_e$, the incident standing wave that has the correct value and slope at the interface is $B(\cos k_ex+b\sin k_ex)$. Expanding its square in $\cos 2k_ex$ and $\sin2k_ex$ and integrating against $e^{-2\kappa_lx}$ gives

$$\ell_e=(1+r)^2\left[\frac{1+b^2}{4\kappa_l}+\frac{(1-b^2)\kappa_l+2bk_e}{4(\kappa_l^2+k_e^2)}\right],\qquad \ell=\ell_b+\ell_e .$$

**Final in-plane wavevectors.** The phonon may leave the electron at a small offset $\mathbf p$ from the valley centre. Then $\kappa^2=\kappa_i^2+s^2$ with $s^2=m_z(p_x^2/m_x+p_y^2/m_y)$. Rescaling the axes gives $d^2p=(\sqrt{m_xm_y}/m_z)\,d^2s$, and $s\,ds=\kappa\,d\kappa$. Holding the slower factors at their $\mathbf p=0$ values,

$$N=\int\frac{d^2p}{(2\pi)^2}e^{-2(\kappa-\kappa_i)d}=\frac{\sqrt{m_xm_y}}{2\pi m_z}e^{2\kappa_id}\int_{\kappa_i}^\infty\kappa e^{-2\kappa d}d\kappa=\frac{\sqrt{m_xm_y}}{2\pi m_z}\left(\frac{\kappa_i}{2d}+\frac1{4d^2}\right).$$

**Assembly.** Divide the rate per unit area by the incident flux $v_e$ and count $n_v$ equivalent valleys. The factors of $2\pi$ cancel:

$$T_{ph}=\frac{n_vKN\ell}{\hbar^2v_ev_c'}|A|^2|B|^2e^{-2\kappa_id}=\frac{n_vKN\ell}{\hbar^2}\,\frac{16\,v_ev_c'}{(v_e^2+u_d^2)(v_c'^2+u_i^2)}\,e^{-2\kappa_id}.$$

Dividing by $T_d$ removes the entrance factor common to both routes:

$$\boxed{\frac{T_{ph}}{T_d}=g\,e^{2(S_d-S_i)},\qquad g=\frac{n_vKN\ell}{(\hbar u_d)^2}\,\frac{v_c'(v_c^2+u_d^2)}{v_c(v_c'^2+u_i^2)}}$$

Here $S_d=\kappa_dd$ and $S_i=\kappa_id$. The weakness of the coupling is in $g\propto D^2$, which varies with thickness only algebraically, through $N$. The result is leading order in the coupling and in $1/d$. A ratio above one does not mean that perturbation theory has failed: $T_{ph}$ is still tiny, and it is being compared with something tinier.

## The number: 12 nm of AlAs between n-GaAs and aluminium

The parameters are rough typical values; the electron energy and the Γ and X edges are measured from the GaAs band edge. The contact is cold and biased to flat band, so electrons arrive in the metal well above its Fermi level and find empty states.

- Electron energy 0.05 eV, GaAs mass 0.067 $m_0$.
- AlAs Γ edge at 1.0 eV, edge mass 0.15 $m_0$, direct gap 3.0 eV.
- X edge at 0.20 eV in AlAs and 0.48 eV in GaAs; transverse mass 0.2 $m_0$, longitudinal mass 1.1 $m_0$.
- $\hbar\omega=0.04$ eV, $D=10^9$ eV/cm, density 3800 kg/m³.
- A free-electron metal with kinetic energy 12.5 eV; lattice constant 0.565 nm.

The two in-plane X valleys present their light transverse mass to the current, so $m_z=0.2\,m_0$ and $n_v=2$.

**Actions.** The direct barrier is $1.0-0.05=0.95$ eV and the mass there is $0.15(1-0.95/3.0)=0.1025\,m_0$, so $\kappa_d=1.599$ nm⁻¹. The satellite barrier is $0.20+0.04-0.05=0.19$ eV, so $\kappa_i=0.999$ nm⁻¹. Over 12 nm, $S_d=19.18$ and $S_i=11.98$, and the exponential advantage is $e^{2(S_d-S_i)}=1.79\times10^6$.

**Prefactor.** The coupling strength is $K=2.28\times10^{-3}$ eV² nm³. The emission length is $0.704+0.354=1.06$ nm, about a third of it from emission before the barrier. The final-state factor is

$$N=\frac{\sqrt{1.1\times0.2}}{2\pi\times0.2}\left(\frac{0.999}{24}+\frac1{576}\right)=0.0162\ \text{nm}^{-2}.$$

With $\hbar^2/m_0=0.0762$ eV nm², $\hbar u_d=0.0762\times1.599/0.1025=1.19$ eV nm. The first fraction in $g$ is then $2(2.28\times10^{-3})(0.0162)(1.06)/1.19^2\approx5.5\times10^{-5}$. The speed factor is close to 2, giving $g=1.09\times10^{-4}$.

**Ratio.** The product is $1.09\times10^{-4}\times1.79\times10^6\approx196$. A three-dimensional quadrature with the full barrier wavefunctions gives 208, from $T_d=4.5\times10^{-17}$ and $T_{ph}=9.4\times10^{-15}$. The quadrature exceeds the formula by 6.4 %, 2.9 % and 1.4 % at 12, 24 and 48 nm, as expected for a correction of relative order $1/d$.

**Crossover.** Setting the ratio to one gives $d=\ln(1/g)/[2(\kappa_d-\kappa_i)]$, to be solved with $g$ taken at the same $d$. The formula gives 7.2 nm and the quadrature 7.0 nm. In thinner barriers the direct route wins, because too little action has been saved to repay the coupling. These numbers are for one electron at 0.05 eV and normal incidence. Summed over a cold Fermi sea filled to 0.05 eV, the ratio of currents at 12 nm is about 150, and the crossover lies between 7 and 7.5 nm.

## Is emission really at the entrance?

A one-dimensional lattice calculation tests the mechanism without assuming a decay law or the golden rule. It keeps the zero-phonon state and all states with one phonon on any site of the barrier or of the last 3 nm of the emitter. The barrier energies and masses are those above; the spacing is 0.04 nm, the metal kinetic energy 2 eV and the one-dimensional coupling $10^{-4}$ eV² nm.

At 5 nm the direct and phonon transmissions are 1.015 and 1.000 times the formulas for one in-plane wavevector. Of the emission, 33 % occurs before the barrier, as $\ell_e/\ell$ predicts, and 96 % before mid-barrier. Between 5 and 7 nm the ratio $T_{ph}/T_d$ grows elevenfold, a logarithmic rate of 1.199 nm⁻¹ against the predicted $2(\kappa_d-\kappa_i)=1.200$ nm⁻¹.

Now change the satellite mass to 1.1 $m_0$, keeping the barrier heights and the coupling. Its action then exceeds the direct one. The growth factor over the same 2 nm drops to 1.0, and 98 % of the emission lies past the middle. A low valley is therefore not enough: barrier height and mass along the current together must give the smaller action.

## How far the number can be trusted in a real contact

The ratio is only a rough estimate, because errors in the actions are exponentiated: lowering the X edge of AlAs by 0.05 eV raises it about 20-fold, and raising the edge by as much reduces it about 14-fold. A transverse X mass of 0.22 $m_0$ in place of 0.2 $m_0$ lowers the ratio to about 70, and 0.25 $m_0$ lowers it to about 15; a phonon energy of 0.05 eV lowers it to about 95. The following changes are taken one at a time at 12 nm; those quoted from actions leave the prefactors unchanged.

- **Direct-band curvature.** A parabolic Γ band would give $S_d=23.2$ and inflate the ratio by about $e^{8.1}\approx3000$. This is the largest change of the ratio in this list, so the evanescent Γ band needs particular care.
- **Satellite-band curvature.** A two-band estimate for X, with the indirect gap of 2.2 eV in place of $E_G$, gives $S_i=11.5$, which raises the ratio about threefold. The gap at X itself is larger, so this overstates the effect.
- **Electrostatics.** Through the actions alone, the image force, taken with a relative permittivity of 8, multiplies the ratio by 2.9; it also changes the prefactors near the metal, which reduces this to about 2. A potential drop of 0.05 V across the AlAs, again through the actions alone, multiplies the ratio by 3.9 if the barrier falls towards the metal, and by 0.29 if it rises.
- **Coupling.** Halving $D$ divides the ratio by four and moves the crossover to 8.4 nm.
- **Oblique incidence.** With all the electron's energy in the plane, $S_d$ rises to 19.5, roughly halving the direct exponential.
- **The third X valley.** It lies along the current and can be reached elastically, but its heavy mass gives an action of 25.0. Its exponential is about $10^{-5}$ of the direct one.

Two assumptions can change the answer in kind. The first is that only a phonon supplies $Q$. Interface roughness and impurities can supply it too, and they do so without the phonon energy, which gives them an exponential advantage of about 14. Elastic scattering of this kind, if as strong as the phonon coupling, would therefore win; its strength is not computed here. The low action of the X valley would still explain the current, but the phonon would not be what opened the valley.

The second is low temperature. Thermal activation to the top of the satellite barrier has the same exponential as tunnelling when $\Delta_i/k_BT=2S_i$, which is at 92 K. Phonon absorption needs a thermal phonon but lowers the barrier by $2\hbar\omega$ relative to emission. Its exponential matches that of emission when $\hbar\omega/k_BT$ equals the resulting saving in $2S_i$, at about 81 K; the prefactors move the match to about 90 K. Activation and absorption together cost only $\phi_i-\varepsilon=0.15$ eV and, again by exponentials alone, match it already at about 73 K. The example therefore describes a contact well below these temperatures, for instance at a few kelvin, and not one at room temperature.

The remaining values are in the numerical output below.

## Table of computed values

```
AlAs thickness: 12 nm
electron energy above GaAs edge: 0.05 eV
GaAs electron mass: 0.067 m0
Gamma edge of AlAs above GaAs edge: 1 eV
Gamma edge mass / direct gap in eV: 0.15 m0 / 3.0
X edge in AlAs above GaAs edge: 0.2 eV
X edge in GaAs above GaAs edge: 0.48 eV
X masses transverse / longitudinal: 0.2 / 1.1 m0
phonon energy: 0.04 eV
deformation coupling D: 1e+09 eV/cm
density: 3800 kg/m3
metal kinetic energy: 12.5 eV
lattice constant: 0.565 nm
direct barrier seen: 0.95 eV
satellite barrier seen, phonon paid: 0.19 eV
direct mass at this energy: 0.1025 m0
kappa direct: 1.599 1/nm
kappa satellite: 0.9987 1/nm
kappa satellite in emitter: 1.571 1/nm
action direct S_d: 19.18 hbar
action satellite S_i: 11.98 hbar
exp(2(S_d-S_i)): 1.794e+06
coupling strength K: 0.002283 eV2 nm3
emission length, barrier part: 0.7036 nm
emission length, emitter part: 0.3537 nm
final momentum density N: 0.01618 1/nm2
prefactor g: 0.000109
ratio phonon/direct, formula: 195.5
ratio phonon/direct, quadrature: 208.1
T direct, quadrature: 4.512e-17
T phonon, quadrature: 9.388e-15
quadrature/formula - 1 at 12, 24, 48 nm: 0.0643, 0.0292, 0.0140
crossover thickness, quadrature: 7.029 nm
crossover thickness, formula: 7.15 nm
crossover thickness with D halved: 8.361 nm
lattice: total flux, strong coupling: 1.0000000000
lattice/formula direct, 5 nm: 1.015
lattice/formula phonon, 5 nm: 0.9999
lattice growth rate of log ratio: 1.199 1/nm
predicted 2(kappa_d-kappa_i): 1.2 1/nm
lattice emission share before barrier: 0.3343
lattice emission share before mid-barrier: 0.9598
ratio growth 5 to 7 nm, light satellite: 11
ratio growth 5 to 7 nm, heavy satellite: 1
heavy case emission share past middle: 0.9847
action of elastic X valley along current: 24.97 hbar
direct action if parabolic: 23.21 hbar
satellite action if two-band: 11.46 hbar
direct action, energy all in-plane: 19.51 hbar
image force: factor on ratio: 2.893
0.05 V tilt down to metal: factor on ratio: 3.949
0.05 V tilt up to metal: factor on ratio: 0.2859
exponential gain if no phonon energy paid: 14.47
temperature, activation equals tunnelling: 91.99 K
temperature, absorption equals emission: 80.99 K
```
